# Drift velocity in ideal phonon streaming and its Kane reduction factor: a program that tests the result

```python
# Result under test: a carrier driven from k = 0 to the wavevector k0 where
# E(k0) = hbar*w0, and then returned at once to k = 0 by phonon emission, has
# mean velocity w0/k0 for any band with E(0) = 0.  For the Kane band
# E(1 + alpha E) = hbar^2 k^2/(2m) this is sqrt(hbar w0/(2m))/sqrt(1 + x),
# x = alpha*hbar*w0.
# Units inside: eV, nm, fs.  The force e*F in eV/nm equals F in V/nm.
# HW: phonon energy; C: hbar^2/(2m); GAP: band gap; ALPHA: Kane parameter.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

HBAR = sc.hbar / sc.e * 1e15
KB = sc.k / sc.e
MASS = 0.45
HW = 0.048
GAP = 1.8
ALPHA = 1 / GAP
C = sc.hbar**2 / (2 * MASS * sc.m_e) / sc.e * 1e18
TAU_EM = 30.0          # emission time above threshold, cold lattice
TAU_AC_300 = 100.0     # acoustic scattering time at 300 K
SATELLITE = 0.15       # energy of satellite valley above band edge
DENSITY = 0.01         # carriers per nm^2
TO_CM = 10.0           # nm/fs -> 1e7 cm/s
TO_FIELD = 10.0        # V/nm -> MV/cm
rng = np.random.default_rng(12)


def kane(k, alpha=ALPHA, c=C):
    return (np.sqrt(1 + 4 * alpha * c * k**2) - 1) / (2 * alpha)


def threshold(energy, target=HW):
    return brentq(lambda k: energy(k) - target, 1e-7, 60.0, xtol=1e-13)


def flight(energy, field, k_end, points=4000):
    """Follow one flight in time; return mean velocity, length, duration."""
    duration = HBAR * k_end / field
    dt = duration / points
    k = field * (np.arange(points) + 0.5) * dt / HBAR
    h = k_end * 1e-5
    velocity = (energy(k + h) - energy(k - h)) / (2 * h * HBAR)
    length = np.sum(velocity) * dt
    return length / duration, length, duration


# --- general law for unlike bands, two fields each
DELTA = GAP / 2
HU = np.sqrt(2 * C * DELTA)     # hbar times the two-band velocity
bands = {
    "parabolic": lambda k: C * k**2,
    "linear": lambda k: 0.4 * np.abs(k),
    "Kane": kane,
    "two-band": lambda k: np.sqrt(DELTA**2 + (HU * k)**2) - DELTA,
    "quartic": lambda k: 0.02 * k**2 + 0.05 * k**4,
    "wavy": lambda k: 0.06 * np.abs(k) + 0.005 * np.sin(5 * k)**2,
}
worst = 0.0
for name, band in bands.items():
    k_end = threshold(band)
    for field in (0.001, 0.005):
        mean_v, length, duration = flight(band, field, k_end)
        worst = max(worst, abs(mean_v * k_end * HBAR / HW - 1))
        assert abs(length * field / HW - 1) < 1e-5, name
assert worst < 1e-5

# --- a band that does not start at zero energy breaks the simple law
shift = 0.010
raised = lambda k: C * k**2 + shift
k_raised = threshold(raised)
v_raised = flight(raised, 0.005, k_raised)[0]
assert abs(v_raised / ((HW - shift) / (HBAR * k_raised)) - 1) < 1e-5
assert abs(v_raised * HBAR * k_raised / HW - 1) > 0.1

# --- Kane factor, threshold velocity and limits, from the band itself
k_par = threshold(bands["parabolic"])
v_par = flight(bands["parabolic"], 0.005, k_par)[0]
assert abs(v_par / (np.sqrt(HW * C * 2 / 2) / HBAR) - 1) < 1e-5
table = []
for x in (0.03, 0.1, 0.3, 1.0, 3.0):
    band = lambda k: kane(k, x / HW)
    k_end = threshold(band)
    mean_v = flight(band, 0.005, k_end)[0]
    h = 1e-5 * k_end
    v_end = (band(k_end + h) - band(k_end - h)) / (2 * h * HBAR)
    assert abs(mean_v / v_par * np.sqrt(1 + x) - 1) < 1e-5
    assert abs(mean_v / v_end - (1 + 2 * x) / (2 * (1 + x))) < 1e-5
    table.append((x, mean_v / v_par, mean_v / v_end))
x_big = 1000.0
big = lambda k: kane(k, x_big / HW)
v_big = flight(big, 0.005, threshold(big), 40000)[0]
assert abs(v_big / (np.sqrt(C * HW / x_big) / HBAR) - 1) < 2e-3
x_small = 0.01
v_small = flight(lambda k: kane(k, x_small / HW), 0.005,
                 threshold(lambda k: kane(k, x_small / HW)))[0]
assert abs(v_small / v_par - (1 - x_small / 2)) < x_small**2
k_test = np.linspace(0.01, 3, 50)
assert np.allclose(bands["two-band"](k_test), kane(k_test), rtol=1e-9)

K0 = threshold(kane)
V_ID, _, _ = flight(kane, 0.005, K0)
V_END = (kane(K0 + 1e-5) - kane(K0 - 1e-5)) / (2e-5 * HBAR)

# --- anisotropic mass, field at 45 degrees to the axes
def ellipse(kx, ky, ratio=1.1):
    return kane(np.sqrt(kx**2 + ky**2 / ratio))

s = np.sqrt(0.5)
k_diag = threshold(lambda k: ellipse(k * s, k * s))
line = (np.arange(4000) + 0.5) / 4000 * k_diag * s
h = 1e-5
vx = (ellipse(line + h, line) - ellipse(line - h, line)) / (2 * h * HBAR)
vy = (ellipse(line, line + h) - ellipse(line, line - h)) / (2 * h * HBAR)
v_along, v_across = np.mean(vx + vy) * s, np.mean(vy - vx) * s
assert abs(v_along * HBAR * k_diag / HW - 1) < 1e-5
assert abs(v_across / v_along) > 0.01
v_heavy = HW / HBAR / threshold(lambda k: ellipse(0.0, k))


# --- Monte Carlo in two dimensions: emission, absorption, acoustic scattering,
# --- random final directions, rates proportional to final density of states
def monte_carlo(field, kx, ky, dt, steps, skip, alpha=ALPHA,
                tau=TAU_EM, n_ph=0.0, rate_ac=0.0):
    kx, ky = kx.copy(), ky.copy()
    dk = field * dt / HBAR
    v_sum, e_sum, high = np.zeros(kx.size), 0.0, 0.0
    for step in range(steps):
        k_mid = kx + dk / 2
        kx += dk
        energy = (np.sqrt(1 + 4*alpha*C*(kx*kx + ky*ky)) - 1) / (2*alpha)
        if step >= skip:
            root = np.sqrt(1 + 4 * alpha * C * (k_mid * k_mid + ky * ky))
            v_sum += 2 * C * k_mid / (HBAR * root)
            e_sum += energy.mean()
            high += np.count_nonzero(energy > SATELLITE) / kx.size
        dos = 1 + 2 * alpha * energy
        p1 = (energy > HW) * (dos - 2*alpha*HW) * (dt * (n_ph + 1) / tau)
        p2 = p1 + (dos + 2 * alpha * HW) * (dt * n_ph / tau)
        p3 = p2 + dos * (dt * rate_ac)
        r = rng.random(kx.size)
        hit = np.nonzero(r < p3)[0]
        if hit.size:
            rh = r[hit]
            change = np.where(rh < p1[hit], -HW,
                              np.where(rh < p2[hit], HW, 0.0))
            e_new = np.maximum(energy[hit] + change, 0.0)
            k_new = np.sqrt(e_new * (1 + alpha * e_new) / C)
            angle = 2 * np.pi * rng.random(hit.size)
            kx[hit], ky[hit] = k_new * np.cos(angle), k_new * np.sin(angle)
    count = steps - skip
    v_each = v_sum / count
    return (v_each.mean(), v_each.std() / np.sqrt(kx.size),
            e_sum / count, high / count)


def thermal_grid(kelvin):
    e = (np.arange(40000) + 0.5) / 40000 * 25 * KB * kelvin
    w = (1 + 2 * ALPHA * e) * np.exp(-e / (KB * kelvin))
    return e, w / w.sum()


def thermal_energies(kelvin, number):
    e, w = thermal_grid(kelvin)
    return np.interp((np.arange(number) + 0.5) / number, np.cumsum(w), e)


def to_plane(energies):
    k = np.sqrt(energies * (1 + ALPHA * energies) / C)
    angle = 2 * np.pi * rng.random(k.size)
    return k * np.cos(angle), k * np.sin(angle)


def lattice(kelvin):
    return (1 / np.expm1(HW / (KB * kelvin)),
            kelvin / (300 * TAU_AC_300))


# Fast emission in a strongly nonparabolic band must give the Kane result.
# Tolerance: finite emission time, finite step and unfinished last cycle.
x_mc = 0.6
period = HBAR * np.sqrt(HW * (1 + x_mc) / C) / 0.005
v_fast = monte_carlo(0.005, np.zeros(200), np.zeros(200), period / 400,
                     8000, 0, alpha=x_mc / HW, tau=period / 200)[0]
fast_ratio = v_fast / v_par
assert abs(fast_ratio * np.sqrt(1 + x_mc) - 1) < 0.03

# Without field, carriers put below threshold must climb to equilibrium.
# Tolerance: sampling noise of 2000 carriers.
n300, ac300 = lattice(300)
kx, ky = to_plane(np.mod(thermal_energies(300, 2000), HW))
e_mc = monte_carlo(0.0, kx, ky, 0.5, 3000, 1000,
                   n_ph=n300, rate_ac=ac300)[2]
e_grid, weight = thermal_grid(300)
e_exact = np.sum(e_grid * weight)
assert abs(e_mc / e_exact - 1) < 0.04

# Low-field mobility: transport integral against simulation.
# Tolerance: sampling noise and slight carrier heating.
dos = 1 + 2 * ALPHA * e_grid
total_rate = (dos * ac300 + n300 / TAU_EM * (dos + 2 * ALPHA * HW)
              + (e_grid > HW) * (n300 + 1) / TAU_EM * (dos - 2 * ALPHA * HW))
v_squared = 4 * C * e_grid * (1 + ALPHA * e_grid) / (HBAR * dos)**2
mobility = np.sum(weight * v_squared / total_rate) / (2 * KB * 300)
kx, ky = to_plane(thermal_energies(300, 4000))
v_low = monte_carlo(0.0005, kx, ky, 0.5, 6000, 1000,
                    n_ph=n300, rate_ac=ac300)[0]
assert abs(v_low / 0.0005 / mobility - 1) < 0.15

# Example: emission time alone, then full scattering at two temperatures.
fields = (0.001, 0.002, 0.005)
cases = (("emission only", 77, False), ("all, 77 K", 77, True),
         ("all, 300 K", 300, True))
runs = []
for label, kelvin, full in cases:
    n_ph, rate_ac = lattice(kelvin) if full else (0.0, 0.0)
    for field in fields:
        kx, ky = to_plane(thermal_energies(kelvin, 1500))
        kx = kx + K0 * rng.random(kx.size)      # spread the starting phases
        result = monte_carlo(field, kx, ky, 0.5, 6000, 2000,
                             n_ph=n_ph, rate_ac=rate_ac)
        runs.append((label, field, result))
# Weakest field: emission is fast beside the period, so the law must be near.
assert abs(runs[0][2][0] / V_ID - 1) < 0.08

# --- degeneracy: two spins and two valleys, checked by counting states
k_fermi = np.sqrt(np.pi * DENSITY)
box = 400.0
i = np.arange(-40, 41) * 2 * np.pi / box
states = 4 * np.count_nonzero(i[:, None]**2 + i[None, :]**2 < k_fermi**2)
assert abs(states / box**2 / DENSITY - 1) < 0.05

v_soft = 0.030 / HBAR / threshold(kane, 0.030)
x0 = ALPHA * HW
print(f"mass {MASS} m_e, phonon {HW*1e3:.0f} meV, gap {GAP} eV")
print(f"alpha {ALPHA:.4f} 1/eV, x = alpha*hbar*w0 = {x0:.4f}")
print(f"angular frequency w0 = {HW/HBAR*1e15:.3e} rad/s")
print(f"k0 parabolic {k_par:.4f}, Kane {K0:.4f} 1/nm")
print(f"v_d parabolic {v_par*TO_CM:.4f} x1e7 cm/s")
print(f"v_d Kane {V_ID*TO_CM:.4f} x1e7 cm/s = {V_ID*1e6:.3e} m/s")
print(f"Kane reduction factor {V_ID/v_par:.4f}")
print(f"velocity at threshold {V_END*TO_CM:.4f} x1e7 cm/s")
print(f"v_d / threshold velocity {V_ID/V_END:.4f}")
print(f"largest relative error, six bands: {worst:.1e}")
for x, factor, share in table:
    print(f"x={x:.2f}: factor {factor:.4f}, v_d/v(k0) {share:.4f}")
print(f"fast-emission Monte Carlo, x={x_mc}: factor {fast_ratio:.4f}")
print(f"  Kane formula there: {1/np.sqrt(1+x_mc):.4f}")
for field in fields:
    _, length, duration = flight(kane, field, K0)
    print(f"F={field*TO_FIELD:.2f} MV/cm: period {duration:.1f} fs, "
          f"flight {length:.1f} nm")
print(f"emission time {TAU_EM:.0f} fs, acoustic {TAU_AC_300:.0f} fs (300 K)")
print(f"acoustic time at 77 K: {1/lattice(77)[1]:.0f} fs")
print(f"phonon number 77 K {lattice(77)[0]:.2e}, 300 K {n300:.3f}")
print(f"mobility 300 K: integral {mobility*10:.0f} cm2/Vs, "
      f"simulated {v_low/0.0005*10:.0f}")
print(f"mean thermal energy 300 K: integral {e_exact*1e3:.2f} meV, "
      f"simulated {e_mc*1e3:.2f}")
print("Monte Carlo drift velocity (x1e7 cm/s), ratio to ideal Kane value,")
print(f"and share of time above {SATELLITE} eV:")
for label, field, (v, err, e_mean, high) in runs:
    print(f"{label}, {field*TO_FIELD:.2f} MV/cm: {v*TO_CM:.3f} "
          f"+- {err*TO_CM:.3f}, {v/V_ID:.3f}, {high*100:.2f} %")
print(f"density {DENSITY*1e14:.0e} cm-2: k_F/k0 {k_fermi/K0:.3f}, "
      f"E_F {kane(k_fermi)*1e3:.2f} meV")
print(f"kT: 77 K {KB*77e3:.2f} meV, 300 K {KB*300e3:.2f} meV")
print(f"10% heavier axis: v_d changes by {(v_heavy/V_ID-1)*100:.2f} %")
print(f"field at 45 deg: transverse/longitudinal "
      f"{abs(v_across/v_along)*100:.2f} %")
print(f"30 meV phonon instead: v_d {v_soft*TO_CM:.4f} x1e7 cm/s")
print(f"tunnel barrier at {fields[-1]*TO_FIELD:.2f} MV/cm: "
      f"{GAP/fields[-1]:.0f} nm")
print(f"midgap decay length {HU/DELTA:.3f} nm")
print(f"threshold energy / gap {HW/GAP:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
mass 0.45 m_e, phonon 48 meV, gap 1.8 eV
alpha 0.5556 1/eV, x = alpha*hbar*w0 = 0.0267
angular frequency w0 = 7.292e+13 rad/s
k0 parabolic 0.7529, Kane 0.7629 1/nm
v_d parabolic 0.9685 x1e7 cm/s
v_d Kane 0.9559 x1e7 cm/s = 9.559e+04 m/s
Kane reduction factor 0.9869
velocity at threshold 1.8633 x1e7 cm/s
v_d / threshold velocity 0.5130
largest relative error, six bands: 2.1e-08
x=0.03: factor 0.9853, v_d/v(k0) 0.5146
x=0.10: factor 0.9535, v_d/v(k0) 0.5455
x=0.30: factor 0.8771, v_d/v(k0) 0.6154
x=1.00: factor 0.7071, v_d/v(k0) 0.7500
x=3.00: factor 0.5000, v_d/v(k0) 0.8750
fast-emission Monte Carlo, x=0.6: factor 0.7855
  Kane formula there: 0.7906
F=0.01 MV/cm: period 502.2 fs, flight 48.0 nm
F=0.02 MV/cm: period 251.1 fs, flight 24.0 nm
F=0.05 MV/cm: period 100.4 fs, flight 9.6 nm
emission time 30 fs, acoustic 100 fs (300 K)
acoustic time at 77 K: 390 fs
phonon number 77 K 7.22e-04, 300 K 0.185
mobility 300 K: integral 150 cm2/Vs, simulated 155
mean thermal energy 300 K: integral 26.57 meV, simulated 26.49
Monte Carlo drift velocity (x1e7 cm/s), ratio to ideal Kane value,
and share of time above 0.15 eV:
emission only, 0.01 MV/cm: 0.930 +- 0.003, 0.973, 0.00 %
emission only, 0.02 MV/cm: 0.918 +- 0.003, 0.960, 0.00 %
emission only, 0.05 MV/cm: 0.958 +- 0.003, 1.003, 1.98 %
all, 77 K, 0.01 MV/cm: 0.608 +- 0.006, 0.636, 0.00 %
all, 77 K, 0.02 MV/cm: 0.738 +- 0.004, 0.773, 0.00 %
all, 77 K, 0.05 MV/cm: 0.868 +- 0.003, 0.908, 1.43 %
all, 300 K, 0.01 MV/cm: 0.137 +- 0.005, 0.143, 0.43 %
all, 300 K, 0.02 MV/cm: 0.251 +- 0.005, 0.263, 0.46 %
all, 300 K, 0.05 MV/cm: 0.467 +- 0.004, 0.489, 1.86 %
density 1e+12 cm-2: k_F/k0 0.232, E_F 2.66 meV
kT: 77 K 6.64 meV, 300 K 25.85 meV
10% heavier axis: v_d changes by -4.65 %
field at 45 deg: transverse/longitudinal 4.76 %
30 meV phonon instead: v_d 0.7594 x1e7 cm/s
tunnel barrier at 0.05 MV/cm: 360 nm
midgap decay length 0.434 nm
threshold energy / gap 0.0267
ALL CHECKS PASSED
```
